# Why dichlorosilane is less polar than monochlorosilane despite bond-dipole addition: test program

```python
"""Result under test: fixed tetrahedral bond dipoles make SiH2Cl2 2/sqrt(3) times
as polar as SiH3Cl. Self-consistent densities fall short of this at a common ideal
shape, and give the reverse order at realistic shapes.
The shortfall at common shape is the dipole of
delta_rho = rho_12 - rho_1 - rho_2 + rho_0, where the labels name the sites at
which H of SiH4 has been replaced by Cl.
A model of n equal polarisable sites gives P_n = P_n(additive)/(1+(n-1)a),
a = polarisability volume / (site separation)^3.
Dipoles point from negative to positive charge; Si is at the origin.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft

DEBYE = 1e-21 / const.c                                   # C m
AU_DIPOLE = const.physical_constants['atomic unit of electric dipole mom.'][0]
AU_TO_D = AU_DIPOLE / DEBYE
BOHR_A = const.physical_constants['Bohr radius'][0] * 1e10  # angstrom
AUX = 'def2-universal-jkfit'
R_H, R_CL = 1.48, 2.05                                    # angstrom, round inputs
RAYS = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, -1], [1, -1, -1]]) / np.sqrt(3)
NAMES = {0: 'SiH4', 1: 'SiH3Cl', 2: 'SiH2Cl2', 3: 'SiHCl3'}


def with_tight_d(symbol):
    """aug-cc-pVDZ plus one d function, four times the largest d exponent."""
    shells = gto.basis.load('aug-cc-pvdz', symbol)
    largest = max(shell[1][0] for shell in shells if shell[0] == 2)
    return shells + [[2, [4 * largest, 1.0]]]


BASIS = {'Si': with_tight_d('Si'), 'Cl': with_tight_d('Cl'), 'H': 'aug-cc-pvdz'}


def molecule(n_cl, rays=RAYS, r_cl=R_CL, basis=None):
    atoms = [('Si', (0.0, 0.0, 0.0))]
    used = {'Si', 'Cl'} if n_cl else {'Si'}
    used.add('H')
    for i, ray in enumerate(rays):
        symbol, length = ('Cl', r_cl) if i < n_cl else ('H', R_H)
        atoms.append((symbol, tuple(length * ray)))
    if basis is None:
        basis = {symbol: BASIS[symbol] for symbol in used}
    return gto.M(atom=atoms, basis=basis, unit='Angstrom', verbose=0)


def hartree_fock(mol, field=None, guess=None):
    mf = scf.RHF(mol).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-9
    if field is not None:
        # electron energy in a uniform field is +F.r in atomic units
        h = mf.get_hcore() + np.einsum('x,xij->ij', field, mol.intor('int1e_r'))
        mf.get_hcore = lambda *args: h
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def pbe0(mol, guess=None):
    mf = dft.RKS(mol, xc='pbe0').density_fit(auxbasis=AUX)
    mf.grids.level = 1
    mf.conv_tol = 1e-8
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def dipole_au(mf):
    return np.asarray(mf.dip_moment(unit='AU', verbose=0))


def size_debye(mf):
    return np.linalg.norm(dipole_au(mf)) * AU_TO_D


def make_grid(mol, level=3):
    grid = dft.gen_grid.Grids(mol)
    grid.level = level
    grid.build()
    return grid.coords, grid.weights


def density(mol, dm, points):
    ao = mol.eval_gto('GTOval_sph', points)
    return np.einsum('pi,pi->p', ao @ dm, ao)


def hirshfeld_weights(mol, points):
    """Share of each free, spherical atom in the sum of free-atom densities."""
    dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    ao = mol.eval_gto('GTOval_sph', points)
    parts = []
    for row in mol.aoslice_by_atom():
        lo, hi = row[2], row[3]
        block = ao[:, lo:hi]
        parts.append(np.einsum('pi,pi->p', block @ dm[lo:hi, lo:hi], block))
    parts = np.array(parts)
    return parts / (parts.sum(axis=0) + 1e-30)


# --- additive rule: explicit vector sums against the closed form
m_cl, m_h = -1.7, 0.4
for n in (1, 2, 3):
    total = m_cl * RAYS[:n].sum(axis=0) + m_h * RAYS[n:].sum(axis=0)
    assert np.isclose(np.linalg.norm(total), abs(m_cl - m_h) * np.sqrt(n * (4 - n) / 3))
ADD = 2 / np.sqrt(3)

# --- polarisable-site model: full linear equations against the closed form
separation = R_CL * np.linalg.norm(RAYS[0] - RAYS[1])
trial_volume = 5.0
for n in (1, 2, 3):
    matrix = np.eye(3 * n)
    for i in range(n):
        for j in range(n):
            if i != j:
                d = R_CL * (RAYS[i] - RAYS[j])
                r = np.linalg.norm(d)
                tensor = (3 * np.outer(d, d) / r**2 - np.eye(3)) / r**3
                matrix[3*i:3*i+3, 3*j:3*j+3] = -trial_volume * tensor
    sites = np.linalg.solve(matrix, RAYS[:n].ravel()).reshape(n, 3)
    closed = np.sqrt(n * (4 - n) / 3) / (1 + (n - 1) * trial_volume / separation**3)
    assert np.isclose(np.linalg.norm(sites.sum(axis=0)), closed)

# --- self-consistent calculations at one common ideal shape
mols = {n: molecule(n) for n in range(4)}
hf = {n: hartree_fock(mols[n]) for n in range(3)}
ks = {n: pbe0(mols[n], hf[n].make_rdm1()) for n in range(3)}
ks[3] = pbe0(mols[3])
dms = {n: np.asarray(ks[n].make_rdm1()) for n in range(4)}
mu_hf = {n: size_debye(hf[n]) for n in range(3)}
mu = {n: size_debye(ks[n]) for n in range(4)}
ratio = mu[2] / mu[1]
assert mu[0] < 0.01 and mu_hf[0] < 0.01, (mu, mu_hf)
assert ratio < ADD, mu
assert mu_hf[2] / mu_hf[1] < ADD, mu_hf
assert dipole_au(ks[1]) @ RAYS[0] < 0 and dipole_au(ks[2])[2] < 0

# --- rough realistic shapes: here the order itself is tested
ANGLE_HSICL, ANGLE_CLSICL, ANGLE_HSIH, R_CL_DI = 108.5, 110.0, 111.0, 2.03
z_axis = np.array([0.0, 0.0, 1.0])
across = np.array([1, -1, 0]) / np.sqrt(2)
along = np.array([1, 1, 0]) / np.sqrt(2)
t = np.radians(ANGLE_HSICL)
mono_rays = [RAYS[0]]
for u in RAYS[1:]:
    side = u + RAYS[0] / 3
    mono_rays.append(np.cos(t) * RAYS[0] + np.sin(t) * side / np.linalg.norm(side))
c, h = np.radians(ANGLE_CLSICL) / 2, np.radians(ANGLE_HSIH) / 2
di_rays = [np.cos(c) * z_axis + s * np.sin(c) * along for s in (1, -1)]
di_rays += [-np.cos(h) * z_axis + s * np.sin(h) * across for s in (-1, 1)]
real = {1: size_debye(pbe0(molecule(1, rays=mono_rays), dms[1])),
        2: size_debye(pbe0(molecule(2, rays=di_rays, r_cl=R_CL_DI), dms[2]))}
ratio_real = real[2] / real[1]
assert ratio_real < 1, (real, mu, mu_hf)

# --- the non-additive density and its dipole, on a grid with all centres
centres = [('Si', (0, 0, 0))] + [('H', tuple(R_H * u)) for u in RAYS]
centres += [('Cl', tuple(R_CL * u)) for u in RAYS[:2]]
points, weights = make_grid(gto.M(atom=centres, basis='sto-3g', verbose=0))
swap = np.array([[0, -1, 0], [-1, 0, 0], [0, 0, 1]])      # exchanges sites 1 and 2
assert np.allclose(swap @ RAYS[0], RAYS[1]) and np.allclose(swap @ RAYS[2], RAYS[2])
delta_rho = (density(mols[2], dms[2], points) - density(mols[1], dms[1], points)
             - density(mols[1], dms[1], points @ swap.T)
             + density(mols[0], dms[0], points))
mu_site1 = dipole_au(ks[1])
nonadd = (dipole_au(ks[2]) - mu_site1 - swap @ mu_site1)[2] * AU_TO_D
nonadd_grid = -np.sum(weights * delta_rho * points[:, 2]) * AU_TO_D
net_electrons = np.sum(weights * delta_rho)
moved = 0.5 * np.sum(weights * np.abs(delta_rho))
assert abs(net_electrons) < 0.005, net_electrons          # quadrature error only
assert abs(nonadd - nonadd_grid) < 0.02, (nonadd, nonadd_grid)
assert nonadd > 0                                         # opposes the negative moment

# --- transfer between atoms and reshaping within atoms
share = hirshfeld_weights(mols[2], points)
gain = share @ (weights * delta_rho)                      # electrons gained per atom
z_atom = mols[2].atom_coords()[:, 2]
transfer = -np.sum(gain * z_atom) * AU_TO_D
within = -sum(np.sum(weights * share[a] * delta_rho * (points[:, 2] - z_atom[a]))
              for a in range(5)) * AU_TO_D
assert abs(transfer + within - nonadd) < 0.02, (transfer, within, nonadd)

# --- Hirshfeld charges in each molecule
charges = {}
for n in (1, 2, 3):
    p, w = make_grid(mols[n])
    pop = hirshfeld_weights(mols[n], p) @ (w * density(mols[n], dms[n], p))
    charges[n] = mols[n].atom_charges() - pop
    assert abs(charges[n].sum()) < 0.01, charges
assert charges[1][1] < charges[2][1] < charges[3][1] < 0, charges

# --- site model: inferred coupling, prediction for three Cl, size of the coupling
coupling = ADD / ratio - 1
threshold = ADD - 1
predicted3 = mu[1] / (1 + 2 * coupling)
assert abs(predicted3 - mu[3]) < abs(mu[1] - mu[3]), (predicted3, mu)
F = 0.002
alpha = []
for direction in (RAYS[0], across):
    mf = hartree_fock(mols[1], F * direction, hf[1].make_rdm1())
    alpha.append((dipole_au(mf) - dipole_au(hf[1])) @ direction / F * BOHR_A**3)
alpha_mono = (alpha[0] + 2 * alpha[1]) / 3
mf = hartree_fock(mols[0], F * z_axis, hf[0].make_rdm1())
alpha_silane = (dipole_au(mf) - dipole_au(hf[0]))[2] / F * BOHR_A**3
alpha_gain = alpha_mono - alpha_silane
need_nuclei = threshold * separation**3
need_middle = threshold * (separation / 2)**3
assert need_middle < alpha_gain < need_nuclei, (need_middle, alpha_gain, need_nuclei)

# --- larger basis at Hartree-Fock level, ideal shape
big = {n: size_debye(hartree_fock(molecule(n, basis='def2-tzvpd'))) for n in (1, 2)}
assert big[2] / big[1] < ADD, big

# --- report
ROUGH_MONO, ROUGH_DI = 1.3, 1.2                           # rough measured inputs, D
print(f"Input Si-H, Si-Cl lengths: {R_H:.2f}, {R_CL:.2f} angstrom")
print(f"Tetrahedral angle: {np.degrees(np.arccos(RAYS[0] @ RAYS[1])):.2f} degrees")
print(f"1 debye = {DEBYE:.4e} C m")
print(f"Additive ratio SiH2Cl2/SiH3Cl: {ADD:.4f}")
print(f"Rough measured inputs SiH3Cl, SiH2Cl2: {ROUGH_MONO}, {ROUGH_DI} D")
print(f"Additive SiH2Cl2 from rough input: {ADD*ROUGH_MONO:.1f} D")
print("PBE0/aug-cc-pVDZ + tight d, common ideal shape:")
for n in (1, 2, 3):
    print(f"  {NAMES[n]} dipole: {mu[n]:.3f} D = {mu[n]*DEBYE:.3e} C m")
print(f"  computed ratio SiH2Cl2/SiH3Cl: {ratio:.3f}")
print(f"  additive SiH2Cl2, SiHCl3: {ADD*mu[1]:.3f}, {mu[1]:.3f} D")
print("Same method, rough realistic shapes:")
for n in (1, 2):
    print(f"  {NAMES[n]} dipole: {real[n]:.3f} D = {real[n]*DEBYE:.3e} C m")
print(f"  computed ratio SiH2Cl2/SiH3Cl: {ratio_real:.3f}")
print(f"  H-Si-Cl angle in SiH3Cl: {ANGLE_HSICL} degrees")
print(f"  Cl-Si-Cl, H-Si-H in SiH2Cl2: {ANGLE_CLSICL}, {ANGLE_HSIH} degrees")
print(f"  Si-Cl length in SiH3Cl, SiH2Cl2: {R_CL}, {R_CL_DI} angstrom")
print(f"Share of ratio's fall from additive value present at ideal shape: "
      f"{(ADD-ratio)/(ADD-ratio_real):.2f}")
print("Ideal shape, SiH2Cl2 with Cl on the +z side:")
print(f"  dipole z: {dipole_au(ks[2])[2]*AU_TO_D:.3f} D")
print(f"  non-additive dipole z, from dipoles: {nonadd:+.3f} D")
print(f"  non-additive dipole z, from delta_rho: {nonadd_grid:+.3f} D")
print(f"  integral of delta_rho: {net_electrons:+.5f} electrons")
print(f"  half integral of |delta_rho|: {moved:.4f} electrons")
print(f"  part from transfer between atoms: {transfer:+.3f} D")
print(f"  part from reshaping within atoms: {within:+.3f} D")
print(f"  delta_rho electrons on Si, each Cl, each H: "
      f"{gain[0]:+.4f}, {gain[1]:+.4f}, {gain[3]:+.4f}")
for n in (1, 2, 3):
    q = charges[n]
    print(f"Hirshfeld {NAMES[n]} Si, Cl, H: {q[0]:+.3f}, {q[1]:+.3f}, {q[4]:+.3f} e")
print(f"Site model: a needed for reversal: {threshold:.4f}")
print(f"Site model: a inferred from SiH2Cl2: {coupling:.3f}")
print(f"Site model: predicted SiHCl3 dipole: {predicted3:.3f} D")
print(f"Cl-Cl distance: {separation:.3f} angstrom")
print(f"Volume needed, sites at Cl nuclei: {need_nuclei:.2f} angstrom^3")
print(f"Volume needed, sites at bond midpoints: {need_middle:.2f} angstrom^3")
print(f"HF polarisability SiH4, SiH3Cl: {alpha_silane:.2f}, {alpha_mono:.2f} angstrom^3")
print(f"HF polarisability gain H to Cl: {alpha_gain:.2f} angstrom^3")
print(f"a from this gain at Cl nuclei: {alpha_gain/separation**3:.3f}")
print(f"a from this gain at midpoints: {alpha_gain/(separation/2)**3:.3f}")
print("Other levels, ideal shape, SiH3Cl, SiH2Cl2 and ratio:")
print(f"  HF, main basis: {mu_hf[1]:.3f}, {mu_hf[2]:.3f} D, {mu_hf[2]/mu_hf[1]:.3f}")
print(f"  HF/def2-TZVPD: {big[1]:.3f}, {big[2]:.3f} D, {big[2]/big[1]:.3f}")
print("all tests passed")
```

Running it gives:

```
Input Si-H, Si-Cl lengths: 1.48, 2.05 angstrom
Tetrahedral angle: 109.47 degrees
1 debye = 3.3356e-30 C m
Additive ratio SiH2Cl2/SiH3Cl: 1.1547
Rough measured inputs SiH3Cl, SiH2Cl2: 1.3, 1.2 D
Additive SiH2Cl2 from rough input: 1.5 D
PBE0/aug-cc-pVDZ + tight d, common ideal shape:
  SiH3Cl dipole: 1.210 D = 4.035e-30 C m
  SiH2Cl2 dipole: 1.186 D = 3.955e-30 C m
  SiHCl3 dipole: 0.879 D = 2.931e-30 C m
  computed ratio SiH2Cl2/SiH3Cl: 0.980
  additive SiH2Cl2, SiHCl3: 1.397, 1.210 D
Same method, rough realistic shapes:
  SiH3Cl dipole: 1.299 D = 4.333e-30 C m
  SiH2Cl2 dipole: 1.110 D = 3.703e-30 C m
  computed ratio SiH2Cl2/SiH3Cl: 0.855
  H-Si-Cl angle in SiH3Cl: 108.5 degrees
  Cl-Si-Cl, H-Si-H in SiH2Cl2: 110.0, 111.0 degrees
  Si-Cl length in SiH3Cl, SiH2Cl2: 2.05, 2.03 angstrom
Share of ratio's fall from additive value present at ideal shape: 0.58
Ideal shape, SiH2Cl2 with Cl on the +z side:
  dipole z: -1.186 D
  non-additive dipole z, from dipoles: +0.211 D
  non-additive dipole z, from delta_rho: +0.211 D
  integral of delta_rho: +0.00000 electrons
  half integral of |delta_rho|: 0.0599 electrons
  part from transfer between atoms: +0.046 D
  part from reshaping within atoms: +0.165 D
  delta_rho electrons on Si, each Cl, each H: +0.0178, -0.0061, -0.0028
Hirshfeld SiH3Cl Si, Cl, H: +0.324, -0.129, -0.065 e
Hirshfeld SiH2Cl2 Si, Cl, H: +0.339, -0.112, -0.057 e
Hirshfeld SiHCl3 Si, Cl, H: +0.339, -0.098, -0.045 e
Site model: a needed for reversal: 0.1547
Site model: a inferred from SiH2Cl2: 0.178
Site model: predicted SiHCl3 dipole: 0.892 D
Cl-Cl distance: 3.348 angstrom
Volume needed, sites at Cl nuclei: 5.80 angstrom^3
Volume needed, sites at bond midpoints: 0.73 angstrom^3
HF polarisability SiH4, SiH3Cl: 4.39, 5.84 angstrom^3
HF polarisability gain H to Cl: 1.44 angstrom^3
a from this gain at Cl nuclei: 0.038
a from this gain at midpoints: 0.308
Other levels, ideal shape, SiH3Cl, SiH2Cl2 and ratio:
  HF, main basis: 1.351, 1.358 D, 1.005
  HF/def2-TZVPD: 1.309, 1.318 D, 1.007
all tests passed
```
